# The ground level of \(f^n\) between LS and jj coupling: a numerical check

```python
# Ground level of f^n, H = V + zeta W, V = Coulomb (Slater F2,F4,F6), W = sum_i l_i.s_i/hbar^2.
# x = zeta/F2, w = <W>, n5, n7 = occupations of j=5/2, 7/2. Energies in units of F2 unless stated.
# Tested: n5=(3n-2w)/7; w=dE0/dzeta, non-increasing; LS limit w=-(L+1)/2, 0, -L/2 (n<7, =7, >7);
# jj limit w=-2n or -3(14-n)/2; w=w_LS+a x (small x), w=w_jj+b/x^2 (large x); closed forms
# for a(f7), b(f6), w(f12); particle-hole symmetry; ground J equal to Hund J at every x of the grid.
import numpy as np
from fractions import Fraction as Fr
from math import factorial as fac, sqrt, pi
from itertools import combinations
from scipy.special import lpmv
from scipy.integrate import dblquad
from scipy.optimize import brentq
from scipy import constants as sc
from sympy import Rational as Q
from sympy.physics.wigner import wigner_3j, wigner_6j, clebsch_gordan
KS = (2, 4, 6)

# hydrogenic 4f Slater integrals in units Z e^2/(2 a0): exact sum against quadrature
def slater(k):
    s = 8 + k
    t = fac(7-k) - sum(Fr(fac(7-k+j), fac(j)*2**(8-k+j)) for j in range(s+1))
    return float(2*fac(s)*t/fac(8)**2)
I = [slater(k) for k in KS]
for k, v in zip(KS, I):
    q = dblquad(lambda y, x: 2*x**(7-k)*y**(8+k)*np.exp(-x-y)/fac(8)**2, 0, 80, 0, lambda x: x)[0]
    assert abs(q/v-1) < 1e-6
F = np.array(I)/I[0]

# Gaunt coefficients by quadrature, checked against 3j symbols
xg, wg = np.polynomial.legendre.leggauss(20)
def theta(l, m):
    a = abs(m)
    t = sqrt((2*l+1)/(4*pi)*fac(l-a)/fac(l+a))*lpmv(a, l, xg)
    return t*(-1)**a if m < 0 else t
c = np.zeros((3, 7, 7))
for i, k in enumerate(KS):
    for m in range(-3, 4):
        for mp in range(-3, 4):
            if abs(m-mp) <= k:
                v = sqrt(4*pi/(2*k+1))*2*pi*np.sum(wg*theta(3, m)*theta(k, m-mp)*theta(3, mp))
                ref = (-1)**abs(m)*7*float(wigner_3j(3, k, 3, 0, 0, 0)*wigner_3j(3, k, 3, -m, m-mp, mp))
                assert abs(v-ref) < 1e-12
                c[i, m+3, mp+3] = v

orb = [(m, s) for m in range(-3, 4) for s in (-1, 1)]
mj2 = [2*m+s for m, s in orb]
lp7 = np.zeros((7, 7))
for m in range(-3, 3):
    lp7[m+4, m+3] = sqrt(12-m*(m+1))
lz, lp = np.kron(np.diag(np.arange(-3., 4.)), np.eye(2)), np.kron(lp7, np.eye(2))
sz, sp = np.kron(np.eye(7), np.diag([-.5, .5])), np.kron(np.eye(7), np.array([[0, 0], [1., 0]]))
P5 = np.zeros((14, 14))          # j=5/2 projector from Clebsch-Gordan coefficients
for M in range(-5, 6, 2):
    v = np.array([float(clebsch_gordan(3, Q(1, 2), Q(5, 2), m, Q(s, 2), Q(M, 2))) if 2*m+s == M else 0.
                  for m, s in orb])
    P5 += np.outer(v, v)
# operator slots: 0-2 Coulomb per F^k, 3 J^2, 4 L^2, 5 S^2, 6 W, 7 n5
h = np.zeros((14, 14, 8)); g = np.zeros((14, 14, 14, 14, 8))
for i, (z, p) in zip((3, 4, 5), ((lz+sz, lp+sp), (lz, lp), (sz, sp))):
    h[:, :, i] = z@z + .5*(p@p.T + p.T@p)
    g[..., i] = (2*np.einsum('ac,bd->abcd', z, z) + np.einsum('ac,bd->abcd', p, p.T)
                 + np.einsum('ac,bd->abcd', p.T, p))
h[:, :, 6] = lz@sz + .5*(lp@sp.T + lp.T@sp); h[:, :, 7] = P5
for a, (ma, sa) in enumerate(orb):
    for b, (mb, sb) in enumerate(orb):
        for e, (me, se) in enumerate(orb):
            for d, (md, sd) in enumerate(orb):
                if sa == se and sb == sd and ma+mb == me+md:
                    g[a, b, e, d, :3] = c[:, ma+3, me+3]*c[:, md+3, mb+3]
A = g - g.transpose(0, 1, 3, 2, 4)
pairs = list(combinations(range(14), 2))
two = {cd: [(a, b, A[a, b, cd[0], cd[1]]) for a, b in pairs
            if np.abs(A[a, b, cd[0], cd[1]]).max() > 1e-13] for cd in pairs}
one = {d: [(a, h[a, d]) for a in range(14) if np.abs(h[a, d]).max() > 1e-13] for d in range(14)}
par = lambda mask, p: (mask & ((1 << p)-1)).bit_count()

def build(n):
    occ = [o for o in combinations(range(14), n) if sum(mj2[p] for p in o) == n % 2]
    idx = {sum(1 << p for p in o): i for i, o in enumerate(occ)}
    M = np.zeros((len(occ), len(occ), 8))
    for j, o in enumerate(occ):
        m0 = sum(1 << p for p in o)
        for d in o:
            m1 = m0 ^ (1 << d)
            for a, v in one[d]:
                if not m1 >> a & 1:
                    M[idx[m1 | 1 << a], j] += (-1)**(par(m0, d)+par(m1, a))*v
        for e, d in combinations(o, 2):
            m1 = m0 ^ (1 << e); m2 = m1 ^ (1 << d); s0 = par(m0, e)+par(m1, d)
            for a, b, v in two[(e, d)]:
                if not (m2 >> a & 1 or m2 >> b & 1):
                    m3 = m2 | 1 << b
                    M[idx[m3 | 1 << a], j] += (-1)**(s0+par(m2, b)+par(m3, a))*v
    return np.ascontiguousarray(M.transpose(2, 0, 1))
coul = lambda M, f=F: f[0]*M[0]+f[1]*M[1]+f[2]*M[2]
full, blk = {}, {}
for n in range(1, 14):
    M = full[n] = build(n)
    Ht = coul(M)+.1*M[6]
    assert np.abs(Ht-Ht.T).max() < 1e-11 and np.abs(Ht@M[3]-M[3]@Ht).max() < 1e-9
    assert np.abs(M[7]-(3*n*np.eye(len(Ht))-2*M[6])/7).max() < 1e-11
    ev, U = np.linalg.eigh(M[3]); tj = np.rint(np.sqrt(1+4*np.abs(ev))-1).astype(int)
    assert np.abs(ev-tj*(tj+2)/4).max() < 1e-9
    blk[n] = {int(t): np.array([U[:, tj == t].T@O@U[:, tj == t] for O in M]) for t in set(tj)}

def low(n, x, t, f=F):
    B = blk[n][t]; e, U = np.linalg.eigh(coul(B, f)+x*B[6]); v = U[:, 0]
    return e[0], v@B[6]@v, v
def ground(n, x, f=F):
    t = min(blk[n], key=lambda t: np.linalg.eigvalsh(coul(blk[n][t], f)+x*blk[n][t][6])[0])
    return (t,)+low(n, x, t, f)

# f2 term energies from 6j symbols
C2 = [float(49*wigner_3j(3, k, 3, 0, 0, 0)**2) for k in KS]
EL = {L: np.array([C2[i]*(-1)**L*float(wigner_6j(3, 3, L, 3, 3, k)) for i, k in enumerate(KS)]) for L in range(7)}
for i in range(3):
    ref = sorted(EL[L][i] for L in range(7) for _ in range(3 if L % 2 else 1))
    assert np.abs(np.linalg.eigvalsh(full[2][i])-ref).max() < 1e-12

grid = np.logspace(-4, 2, 37)
R = {}
for n in range(1, 14):
    L = sum(3-i for i in range(n if n <= 7 else n-7)); S2 = min(n, 14-n)
    tJ = 2*L-S2 if n < 7 else 2*L+S2
    wLS = -(L+1)/2 if n < 7 else -L/2
    wjj = -2.*n if n <= 6 else -1.5*(14-n)
    B = blk[n][tJ]; V = coul(B)
    e, U = np.linalg.eigh(V); u = U[:, 0]; Wm = U.T@B[6]@U
    assert abs(e[0]-np.linalg.eigvalsh(coul(full[n]))[0]) < 1e-10
    assert len(e) == 1 or e[1]-e[0] > 1e-3
    assert abs(u@B[4]@u-L*(L+1)) < 1e-8 and abs(u@B[5]@u-S2*(S2+2)/4) < 1e-8
    assert abs(Wm[0, 0]-wLS) < 1e-9
    a = -2*np.sum(Wm[0, 1:]**2/(e[1:]-e[0])); d = 1e-5
    fd = 2*(low(n, d, tJ)[1]-wLS)/d-(low(n, 2*d, tJ)[1]-wLS)/(2*d)
    assert abs(fd-a) < 1e-4*abs(a)+1e-6
    w, Y = np.linalg.eigh(B[6]); g0 = w < w[0]+1e-8
    assert abs(w[0]-wjj) < 1e-9 and abs(np.linalg.eigvalsh(full[n][6])[0]-wjj) < 1e-9
    p0 = Y[:, g0]@np.linalg.eigh(Y[:, g0].T@V@Y[:, g0])[1][:, 0]
    cmp_ = (Y.T@V@p0)[~g0]; dw = w[~g0]-w[0]
    assert np.sum(cmp_[dw > 7.1]**2) < 1e-18
    b = np.sum(cmp_**2/dw); b1 = np.sum((cmp_**2/dw)[dw < 4])
    fz = lambda z: (low(n, z, tJ)[1]-wjj)*z*z
    assert abs(2*fz(200.)-fz(100.)-b) < 1e-4*b+1e-7
    gs = [ground(n, x) for x in grid]; ws = np.array([q[2] for q in gs])
    assert all(q[0] == tJ for q in gs)
    assert np.all(np.diff(ws) < 1e-9) and ws.max() < wLS+1e-9 and ws.min() > wjj-1e-9
    x = .05
    assert abs((low(n, x+d, tJ)[0]-low(n, x-d, tJ)[0])/(2*d)-low(n, x, tJ)[1]) < 1e-6
    ef, Uf = np.linalg.eigh(coul(full[n])+x*full[n][6])
    assert abs(Uf[:, 0]@full[n][7]@Uf[:, 0]-(3*n-2*low(n, x, tJ)[1])/7) < 1e-9
    eh = np.linalg.eigvalsh(coul(full[14-n])-x*full[14-n][6])
    assert np.abs((ef-ef[0])-(eh-eh[0])).max() < 1e-9
    assert abs(ground(14-n, -x)[2]+low(n, x, tJ)[1]) < 1e-9
    xh = brentq(lambda z: low(n, z, tJ)[1]-(wLS+wjj)/2, 1e-4, 10) if 1 < n < 13 else float('nan')
    R[n] = dict(L=L, S2=S2, tJ=tJ, wLS=wLS+0., wjj=wjj, a=a+0., b=b, b1=b1, xh=xh, u=u, e=e, Wm=Wm, dim=len(e))

# f7 closed forms
DP = F@[1/15, 5/33, 175/429]
ms = np.arange(-3, 4)
assert abs(DP-.5*np.sum(np.einsum('k,kab->ab', F, c**2)*(ms[:, None]-ms)**2)/28) < 1e-12
r = R[7]; hit = np.abs(r['Wm'][0]) > 1e-7
assert hit.sum() == 1 and abs(np.sum(r['Wm'][0]**2)-14) < 1e-9
assert abs(r['e'][hit][0]-r['e'][0]-DP) < 1e-10 and abs(r['a']+28/DP) < 1e-8
# f6 closed form for b
j7, j5, hf = Q(7, 2), Q(5, 2), Q(1, 2)
vJ = {J: sum(F[i]*float(48*wigner_3j(j7, k, j5, hf, 0, -hf)**2*wigner_6j(j7, j7, J, j5, j5, k))
             for i, k in enumerate(KS)) for J in (0, 2, 4)}
b6 = sum((2*J+1)*v*v for J, v in vJ.items())/7
assert abs(b6-R[6]['b']) < 1e-10 and R[6]['b1'] < 1e-18 and abs(vJ[0]**2-12/49*DP**2) < 1e-12
# f12 closed form
D = F@[2/9, 20/363, 350/184041]
assert abs(D-F@(EL[6]-EL[5])) < 1e-12
root = lambda z: sqrt((D+2.5*z)**2+6*z*z)
w12 = lambda z: -1.25-(2.5*(D+2.5*z)+6*z)/(2*root(z))
for z in grid:
    assert abs(w12(z)-low(12, z, 12)[1]) < 1e-9
# jj gap between J=4 and J=6 of (7/2)^2, for each F^k separately
def ejj(n, t, f):
    w, Y = np.linalg.eigh(blk[n][t][6]); y = Y[:, 0]
    assert w[1]-w[0] > 1
    return y@coul(blk[n][t], f)@y
for n in (8, 12):
    for f, ref in zip(np.eye(3), (0, 4/77, -100/5577)):
        assert abs(ejj(n, 8, f)-ejj(n, 12, f)-ref) < 1e-10
gap46 = ejj(12, 8, F)-ejj(12, 12, F)
# unphysical ratios force a level crossing; w must still not rise
Fu = np.array([1, .15, .5]); gu = [ground(12, x, Fu) for x in grid]
assert gu[0][0] == 12 and gu[-1][0] == 8 and np.all(np.diff([q[2] for q in gu]) < 1e-9)
xc = brentq(lambda z: low(12, z, 8, Fu)[0]-low(12, z, 12, Fu)[0], grid[0], grid[-1])
assert low(12, xc, 8, Fu)[1] < low(12, xc, 12, Fu)[1]

print("hydrogenic 4f F2,F4,F6 [Z e^2/2a0]: %.6f %.6f %.6f" % tuple(I))
print("F4/F2 = %.5f  F6/F2 = %.5f ; w in hbar^2, a, b, x dimensionless" % (F[1], F[2]))
print(" n 2S  L 2J dimJ  w_LS   w_jj       a        b     x_half")
for n, r in R.items():
    print("%2d %2d %2d %2d %3d %6.2f %6.2f %9.3f %9.6f %7.4f" % (
        n, r['S2'], r['L'], r['tJ'], r['dim'], r['wLS'], r['wjj'], r['a'], r['b'], r['xh']))
xs = (.005, .01, .02, .05, .1, .2, .5)
print(" n w at x=" + " ".join("%7.3f" % x for x in xs))
for n, r in R.items():
    print("%2d        " % n + " ".join("%7.3f" % low(n, x, r['tJ'])[1] for x in xs))
print(" n  n5(LS) n5(.02) n7(.02) n5(.05) n7(.05) n5(.2) n5(jj)")
def occ5(n, x):
    v = low(n, x, R[n]['tJ'])[2]; return v@blk[n][R[n]['tJ']][7]@v
for n, r in R.items():
    print("%2d %7.3f %7.3f %7.3f %7.3f %7.3f %6.3f %6.3f" % (
        n, (3*n-2*r['wLS'])/7, occ5(n, .02), n-occ5(n, .02), occ5(n, .05), n-occ5(n, .05),
        occ5(n, .2), (3*n-2*r['wjj'])/7))
print("f7: Delta_P/F2 = %.5f, -28 F2/Delta_P = %.3f" % (DP, -28/DP))
print("f6: v0,v2,v4 [F2] = %.5f %.5f %.5f, b6 = %.6f" % (vJ[0], vJ[2], vJ[4], b6))
print("(7/2)^2: E4-E6 = %.5f F2 ; f12: D = %.5f F2" % (gap46, D))
print("ratios %.2f, %.2f, f12: crossing x = %.4f, w(J=6) = %.6f, w(J=4) = %.6f" % (
    Fu[1], Fu[2], xc, low(12, xc, 12, Fu)[1], low(12, xc, 8, Fu)[1]))
F2, zeta = 8.0, 0.4; x = zeta/F2; cm = sc.e/(sc.h*sc.c*100)
print("example: F2,F4,F6 = %.3f %.3f %.3f eV, zeta = %.2f eV, x = %.3f" % (*(F2*F), zeta, x))
for n in (6, 7, 12):
    r = R[n]; e0, w, v = low(n, x, r['tJ']); B = blk[n][r['tJ']]
    print("f%d: w=%.4f n5=%.4f n7=%.4f Hund weight=%.4f <S^2>=%.4f" % (
        n, w, v@B[7]@v, n-v@B[7]@v, (r['u']@v)**2, v@B[5]@v))
    print("f%d: LS estimate w=%.4f, jj estimate w=%.4f" % (n, r['wLS']+r['a']*x, r['wjj']+r['b']/x**2))
g01 = (low(6, x, 2)[0]-low(6, x, 0)[0])*F2
print("f7 Delta_P = %.4f eV = %.0f cm^-1" % (DP*F2, DP*F2*cm))
print("f6 E(J=1)-E(J=0) = %.4f eV = %.0f cm^-1; LS zeta/6 = %.4f eV" % (g01, g01*cm, zeta/6))
print("f12: D = %.4f eV, R = %.4f eV, closed-form w = %.4f" % (D*F2, root(x)*F2, w12(x)))
print("no test failed")
```

Printed output:

```
hydrogenic 4f F2,F4,F6 [Z e^2/2a0]: 0.056280 0.037604 0.027821
F4/F2 = 0.66815  F6/F2 = 0.49432 ; w in hbar^2, a, b, x dimensionless
 n 2S  L 2J dimJ  w_LS   w_jj       a        b     x_half
 1  1  3  5   1  -2.00  -2.00     0.000  0.000000     nan
 2  2  5  8   3  -3.00  -4.00   -89.255  0.000261  0.0087
 3  3  6  9   7  -3.50  -6.00   -94.418  0.002192  0.0187
 4  4  6  8  19  -3.50  -8.00   -89.350  0.004957  0.0311
 5  5  5  5  28  -3.00 -10.00  -105.464  0.005612  0.0324
 6  6  3  0  14  -2.00 -12.00  -116.010  0.005654  0.0298
 7  7  0  7  50   0.00 -10.50   -75.768  0.008706  0.0615
 8  6  3 12  38  -1.50  -9.00   -86.023  0.007844  0.0472
 9  5  5 15  16  -2.50  -7.50   -89.742  0.004510  0.0337
10  4  6 16   7  -3.00  -6.00   -78.536  0.003104  0.0253
11  3  6 15   3  -3.00  -4.50   -37.101  0.003791  0.0293
12  2  5 12   2  -2.50  -3.00   -11.540  0.002365  0.0335
13  1  3  7   1  -1.50  -1.50     0.000  0.000000     nan
 n w at x=  0.005   0.010   0.020   0.050   0.100   0.200   0.500
 1         -2.000  -2.000  -2.000  -2.000  -2.000  -2.000  -2.000
 2         -3.342  -3.546  -3.757  -3.930  -3.979  -3.994  -3.999
 3         -3.929  -4.281  -4.805  -5.535  -5.842  -5.954  -5.992
 4         -3.932  -4.335  -5.063  -6.603  -7.541  -7.881  -7.981
 5         -3.530  -4.065  -5.155  -8.053  -9.529  -9.885  -9.980
 6         -2.612  -3.301  -4.995 -10.077 -11.610 -11.903 -11.982
 7         -0.379  -0.760  -1.535  -4.101  -8.756 -10.271 -10.468
 8         -1.924  -2.337  -3.142  -5.458  -7.955  -8.797  -8.970
 9         -2.935  -3.345  -4.100  -5.835  -6.992  -7.381  -7.482
10         -3.372  -3.705  -4.260  -5.225  -5.729  -5.925  -5.988
11         -3.174  -3.326  -3.574  -4.012  -4.286  -4.428  -4.486
12         -2.554  -2.600  -2.676  -2.812  -2.907  -2.964  -2.992
13         -1.500  -1.500  -1.500  -1.500  -1.500  -1.500  -1.500
 n  n5(LS) n5(.02) n7(.02) n5(.05) n7(.05) n5(.2) n5(jj)
 1   1.000   1.000   0.000   1.000   0.000  1.000  1.000
 2   1.714   1.930   0.070   1.980   0.020  1.998  2.000
 3   2.286   2.659   0.341   2.867   0.133  2.987  3.000
 4   2.714   3.161   0.839   3.601   0.399  3.966  4.000
 5   3.000   3.616   1.384   4.444   0.556  4.967  5.000
 6   3.143   3.999   2.001   5.451   0.549  5.972  6.000
 7   3.000   3.438   3.562   4.172   2.828  5.935  6.000
 8   3.857   4.326   3.674   4.988   3.012  5.942  6.000
 9   4.571   5.028   3.972   5.524   3.476  5.966  6.000
10   5.143   5.503   4.497   5.779   4.221  5.979  6.000
11   5.571   5.735   5.265   5.860   5.140  5.979  6.000
12   5.857   5.907   6.093   5.946   6.054  5.990  6.000
13   6.000   6.000   7.000   6.000   7.000  6.000  6.000
f7: Delta_P/F2 = 0.36955, -28 F2/Delta_P = -75.768
f6: v0,v2,v4 [F2] = 0.18288 0.02966 0.01387, b6 = 0.005654
(7/2)^2: E4-E6 = 0.02585 F2 ; f12: D = 0.25997 F2
ratios 0.15, 0.50, f12: crossing x = 1.4212, w(J=6) = -2.999132, w(J=4) = -2.999928
example: F2,F4,F6 = 8.000 5.345 3.955 eV, zeta = 0.40 eV, x = 0.050
f6: w=-10.0771 n5=5.4506 n7=0.5494 Hund weight=0.3444 <S^2>=7.1185
f6: LS estimate w=-7.8005, jj estimate w=-9.7385
f7: w=-4.1011 n5=4.1718 n7=2.8282 Hund weight=0.7425 <S^2>=13.7410
f7: LS estimate w=-3.7884, jj estimate w=-7.0177
f12: w=-2.8125 n5=5.9464 n7=6.0536 Hund weight=0.9765 <S^2>=1.9529
f12: LS estimate w=-3.0770, jj estimate w=-2.0542
f7 Delta_P = 2.9564 eV = 23845 cm^-1
f6 E(J=1)-E(J=0) = 0.5538 eV = 4467 cm^-1; LS zeta/6 = 0.0667 eV
f12: D = 2.0798 eV, R = 3.2319 eV, closed-form w = -2.8125
no test failed
```
